# Residual column offset after digital double sampling

**Student:** A column converter digitises the reset level and the signal level of a pixel and subtracts the two results. The same comparator makes both decisions. Why does any comparator error survive the subtraction?

**Lecturer:** Because the comparator brings in two errors of different kinds. One is a voltage offset, the other a delay in time, and the ramp slope turns the delay into a voltage. Let us fix the premises first. Index 1 denotes the reset conversion and index 2 the signal conversion.

1. The column presents a constant voltage $V_1$ during the first conversion and $V_2$ during the second. The wanted quantity is $U=V_1-V_2$, which is positive when light lowers the column voltage.
2. Each ramp falls linearly from the same start voltage $V_0$. With $t$ counted from the start of that ramp,
$$V_{\text{ramp},i}(t)=V_0-s_i t,\qquad s_i>0 .$$
3. The comparator's decision level is $V_i+V_{\text{os}}$. The offset $V_{\text{os}}$ is static, meaning that it has the same value in both conversions.
4. The comparator output toggles a time $t_i\ge 0$ after the ramp has crossed the decision level.
5. The counter starts with the ramp and stops when the output toggles. The crossing lies after the start, so $V_0>V_i+V_{\text{os}}$, and the ramp and counter run until the toggle.
6. Each measured time is multiplied by the slope of its own ramp before the subtraction.

**Student:** Premise 6 looks like a detail. Can't I just subtract the counts?

**Lecturer:** You can if the slopes are equal. For unequal slopes the premise carries part of the result, and we shall derive what happens without it. First, when does the ramp cross the decision level?

**Student:** I set the ramp equal to that level:
$$V_0-s_i t_{\times,i}=V_i+V_{\text{os}}
\quad\Rightarrow\quad
t_{\times,i}=\frac{V_0-V_i-V_{\text{os}}}{s_i}.$$

**Lecturer:** By premise 4 the counter stops later by $t_i$, so the measured time is
$$T_i=\frac{V_0-V_i-V_{\text{os}}}{s_i}+t_i .$$
Now apply premise 6 and call the weighted result $y_i$:
$$y_i=s_iT_i=V_0-V_i-V_{\text{os}}+s_it_i .$$

**Student:** Why is the delay term positive? A late decision happens at a lower ramp voltage, so I would expect a minus sign.

**Lecturer:** The ramp voltage at the toggle is indeed lower than the decision level:
$$V_{\text{ramp},i}(T_i)=V_0-s_iT_i=V_i+V_{\text{os}}-s_it_i .$$
But $y_i$ measures how far the ramp has fallen from its start, $y_i=V_0-V_{\text{ramp},i}(T_i)$. A lower final voltage means a longer fall, hence the plus sign.

## The subtraction

**Student:** Then I subtract reset from signal:
$$\begin{aligned}
y_2-y_1&=(V_0-V_2-V_{\text{os}}+s_2t_2)-(V_0-V_1-V_{\text{os}}+s_1t_1)\\
&=V_1-V_2+s_2t_2-s_1t_1 .
\end{aligned}$$
The start voltage and the offset each appear once with a plus sign and once with a minus sign, so they drop out.

**Lecturer:** And the first two terms are the wanted $U$. The residual voltage error is therefore
$$\boxed{E=(y_2-y_1)-U=s_2t_2-s_1t_1}$$
A positive $E$ makes the pixel signal read too large.

**Student:** So I need equal slopes and equal delays to get rid of it?

**Lecturer:** That pair of conditions is sufficient, but it asks for more than the formula does. Setting $E=0$ gives
$$s_2t_2=s_1t_1,$$
and this condition is both necessary and sufficient. If the second ramp is steeper, a second delay shorter by the factor $s_1/s_2$ removes the error. Equal delays with unequal slopes leave $E=(s_2-s_1)t$, which is nonzero for $t>0$.

**Student:** Can I separate the blame between slope mismatch and delay mismatch? If both change, there is a product of the two changes, and I don't know where to put it.

**Lecturer:** Use the mean values, and no product is left over. Define
$$\bar s=\frac{s_1+s_2}{2},\quad \bar t=\frac{t_1+t_2}{2},\quad \Delta s=s_2-s_1,\quad \Delta t=t_2-t_1 .$$
Then $s_2=\bar s+\Delta s/2$ and $s_1=\bar s-\Delta s/2$, and likewise for the delays. Multiplying out,
$$\begin{aligned}
s_2t_2&=\bar s\,\bar t+\tfrac12\bar s\,\Delta t+\tfrac12\bar t\,\Delta s+\tfrac14\Delta s\,\Delta t,\\
s_1t_1&=\bar s\,\bar t-\tfrac12\bar s\,\Delta t-\tfrac12\bar t\,\Delta s+\tfrac14\Delta s\,\Delta t .
\end{aligned}$$
The first and last terms cancel in the difference:
$$E=\bar s\,\Delta t+\bar t\,\Delta s .$$
The first term is the share of the delay mismatch, the second that of the slope mismatch. They can have opposite signs and cancel, which is the equal-product condition again.

## Subtracting unweighted counts

**Student:** Back to premise 6. Suppose I subtract the times first and convert the difference with the single slope $s_2$. What breaks?

**Lecturer:** Write out that estimate:
$$s_2(T_2-T_1)=V_0-V_2-V_{\text{os}}+s_2t_2-\frac{s_2}{s_1}(V_0-V_1-V_{\text{os}})-s_2t_1 .$$
To subtract $U$, use $V_0-V_2-V_{\text{os}}-U=V_0-V_1-V_{\text{os}}$. The error becomes
$$E_{\text{single}}=\left(1-\frac{s_2}{s_1}\right)(V_0-V_1-V_{\text{os}})+s_2(t_2-t_1).$$

**Student:** The offset is back, with the coefficient $s_2/s_1-1$.

**Lecturer:** Yes, and so are the start voltage and the reset level. Their cancellation requires that both conversions express them on the same voltage scale. For $s_1=s_2=s$ the first term vanishes, and both procedures give the same error, $s(t_2-t_1)$.

## From one column to the column pattern

**Student:** An error shared by all columns shifts the whole image. Where does the fixed pattern come from?

**Lecturer:** Let all columns share the two ramps, and let column $j$ have its own offset and its own delays $t_{1j}$ and $t_{2j}$. The derivation applies to each column separately:
$$E_j=s_2t_{2j}-s_1t_{1j}.$$
The offset of each column has cancelled within that column, so unequal offsets leave no trace. Between columns $j$ and $k$ there remains
$$E_j-E_k=s_2(t_{2j}-t_{2k})-s_1(t_{1j}-t_{1k}).$$

**Student:** And if each column is slow or fast in the same way both times?

**Lecturer:** Then $t_{1j}=t_{2j}=t_j$, and the difference reduces to
$$E_j-E_k=(s_2-s_1)(t_j-t_k).$$
With repeated delays, a pattern therefore needs both a slope mismatch and a spread of delays. If these delays and slopes stay the same from frame to frame, so does the pattern.

## What counting adds

**Student:** You have used times as if they were known continuously. The counter delivers integers.

**Lecturer:** Let the clock have frequency $f$, with edges at $1/f,2/f,\dots$ after the start of each ramp. The counter records the edges up to the toggle, so
$$N_i=\lfloor fT_i\rfloor=fT_i-q_i,\qquad 0\le q_i<1 .$$
One count in conversion $i$ has the weight $s_i/f$. The digital result is
$$\frac{s_2N_2-s_1N_1}{f}=U+E+Q,\qquad Q=\frac{s_1q_1-s_2q_2}{f}.$$

**Student:** How large can $Q$ get?

**Lecturer:** Take the extremes of the two fractions. Since $0\le s_1q_1<s_1$ and $0\le s_2q_2<s_2$,
$$-\frac{s_2}{f}<Q<\frac{s_1}{f}.$$
The rounding error depends on the two levels through $q_1$ and $q_2$. The delay error $E$ is independent of the levels if the slopes and delays are.

## Numerical illustration

**Student:** Let me try it on a 10-bit model converter whose reset ramp falls by 1 V in 2 µs, with a comparator delay of 20 ns in the reset conversion.

**Lecturer:** The reset slope is $s_1=$ 0.500 V/µs. Spreading $2^{10}$ clock periods over the ramp gives $f=$ 512 MHz, and one reset count is worth $s_1/f=$ 0.977 mV. If the signal conversion had the same slope and delay, each conversion would contain a shift of 10 mV, and the difference would contain none.

**Student:** Now disturb it. I assume a signal delay of 22 ns and an assumed slope ratio $s_2/s_1=$ 1.01.

**Lecturer:** Then $s_2t_2=$ 11.110 mV and $s_1t_1=$ 10.000 mV, so
$E=$ 1.110 mV, or 1.14 reset counts. The delay mismatch contributes 1.005 mV and the slope mismatch 0.105 mV. At this slope ratio, a signal delay of 19.8 ns would make $E$ vanish.

**Student:** Does that survive actual integer counts? I assume $V_0=$ 2 V, $V_1=$ 1.9 V, $V_2=$ 1.5 V and a comparator offset of 5 mV.

**Lecturer:** The counters stop at $N_1=$ 107 and $N_2=$ 513. The results are:

| Quantity | Value in mV |
|---|---|
| Weighted reset count $s_1N_1/f$ | 104.492 |
| Weighted signal count $s_2N_2/f$ | 505.986 |
| Their difference | 401.494 |
| Wanted signal $U$ | 400.000 |
| Delay error $E$ | 1.110 |
| Rounding error $Q$ | 0.384 |

The difference of the weighted counts equals $U+E+Q$. The assumed offset of 5 mV does not appear in $E$: it has cancelled, while the unequal slope-delay products have left a column error of 1.110 mV.